# Why exact Kohn-Sham band edges need not give the Schottky barrier

## Definitions and conventions

A metal with Fermi level $E_F$ touches a semiconductor whose valence and conduction edges are $E_v$ and $E_c$. The barriers for holes and electrons are

$$\phi_p=E_F-E_v,\qquad \phi_n=E_c-E_F,\qquad \phi_p+\phi_n=E_g .$$

The edges are quasiparticle energies: $-E_v$ is the least energy needed to remove an electron from the semiconductor, and $E_c$ is the least energy needed to add one, both measured from the common energy zero. This zero is $E_F=0$. All energies are in eV and the temperature is zero.

The Kohn-Sham (KS) system consists of non-interacting electrons in the potential that reproduces the exact ground-state density. Its barriers $\phi_p^{KS}$ and $\phi_n^{KS}$ are read from its own band edges, and their sum is the KS gap. The claim to be tested is that these barriers are the true ones if the exchange-correlation functional is exact. One solvable contact is enough to refute it.

The contact is a lattice model. The density is the set of site occupations $n_i$, and the potential is the set of site energies. The semiconductor is one cell of two sites,

$$H_S=-t\sum_\sigma(c_{1\sigma}^\dagger c_{2\sigma}+\text{h.c.})+U\sum_{i=1,2} n_{i\uparrow}n_{i\downarrow}+w(n_1+n_2),$$

with $w=-U/2+s$. The parameter $s$ moves the cell levels relative to the metal. The metal is a half-filled, non-interacting chain with hopping $t_m$ and site energy zero. Its end site is joined to site 2 by a weak hopping $\lambda$. The KS system has the same hoppings, no $U$, and adjustable site energies. Since the ground state is a spin singlet, the KS potential is the same for both spins.

## The true barriers

Let $g$ and $u$ be the even and odd orbitals of the cell, with hopping energies $-t$ and $+t$.

One electron has the lowest energy $E(1)=-t+w$.

For two electrons, the configurations $g^2$ and $u^2$ mix. In each, the chance that both electrons share a site is $1/2$, which gives the diagonal repulsion $U/2$. Their doubly occupied parts are equal, with amplitude $1/2$ on each site, so the off-diagonal element is $U(\tfrac14+\tfrac14)=U/2$. The matrix is

$$\begin{pmatrix}-2t+U/2&U/2\\U/2&2t+U/2\end{pmatrix}+2w .$$

Its lower eigenvalue is

$$E(2)=\frac{U-R}{2}+2w,\qquad R=\sqrt{U^2+16t^2}.$$

This is the ground state, because the other two-electron states have energies $2w$ (triplets) and $U+2w$.

Let $a$ and $b=1-a$ be the weights of $g^2$ and $u^2$. Differentiating the eigenvalue with respect to $2t$ gives $-(a-b)$ on one side and $-4t/R$ on the other. Hence

$$a=\tfrac12\left(1+\frac{4t}{R}\right),\qquad b=\tfrac12\left(1-\frac{4t}{R}\right).$$

Three electrons on two sites have one doubly occupied site, so the repulsion is $U$. The lower state is $g^2u$, with hopping energy $-2t+t=-t$, and $E(3)=U-t+3w$.

An electron removed from the cell is placed at $E_F=0$, and an added one is taken from there. Therefore

$$\phi_p=E(1)-E(2)=\frac R2-t-\frac U2-w=\frac R2-t-s,$$

$$\phi_n=E(3)-E(2)=\frac R2-t+\frac U2+w=\frac R2-t+s .$$

The gap is $E_g=R-2t$. The cell holds two electrons as long as both barriers are positive, that is, for $|s|<E_g/2$.

Take $t=0.5$, $U=4.6$, $t_m=2$ and $s=1$. Then $w=-1.3$, $R=\sqrt{21.16+4}=5.016$, and the three energies are $-1.800$, $-2.808$ and $0.200$. This gives $\phi_p=1.008$, $\phi_n=3.008$ and $E_g=4.016$.

## The Kohn-Sham barriers

As $\lambda\to0$, mirror symmetry gives $n_1=n_2=1$. The KS electrons reproduce this only if both cell sites have the same potential $c$, because unequal potentials would polarize the occupied orbital. The KS levels are $c\mp t$, so

$$\phi_p^{KS}=t-c,\qquad \phi_n^{KS}=t+c,\qquad \phi_p^{KS}+\phi_n^{KS}=2t .$$

The constant $c$ cancels from the sum. The two gaps differ by

$$\Delta=E_g-2t=R-4t ,$$

which is positive for every $U>0$. Here it is $3.016$ eV, and the claim is already refuted. For these parameters neither barrier can be right: the occupied cell level must lie below $E_F$ and the empty one above it, so each KS barrier is smaller than $2t=1$ eV, while both true barriers exceed that value.

## What fixes the alignment

At $\lambda=0$ any $c$ between $-t$ and $t$ gives the same density. The contact removes this freedom through the small charge that leaks between cell and metal.

Let metal level $m$ have energy $\varepsilon_m$ and amplitude $f_m$ on the end site. To first order in $\lambda$, the ground state acquires components in which one electron has moved. Each has probability |matrix element|² divided by the squared excitation energy.

Suppose an electron moves from a filled level into the cell. The operator $c_{2\sigma}^\dagger$ creates $g$ and $u$ with weight $1/2$ each. Acting on $g^2$ it can add only $u$, giving weight $a/2$ at energy $\phi_n+|\varepsilon_m|$. Acting on $u^2$ it can add only $g$. The resulting state $gu^2$ lies $2t$ above $g^2u$, so the weight is $b/2$ at $\phi_n+2t+|\varepsilon_m|$. The two spins cancel the factors $1/2$. Moves out of the cell follow in the same way with $\phi_p$, and they count negatively.

Define

$$K(\phi)=\sum_{\varepsilon_m>0}\frac{f_m^2}{(\phi+\varepsilon_m)^2}.$$

The filled levels mirror the empty ones, so the same $K$ serves for both. The charge gained by the cell, in electrons, is

$$q=\lambda^2\{a[K(\phi_n)-K(\phi_p)]+b[K(\phi_n+2t)-K(\phi_p+2t)]\}+O(\lambda^4).$$

The KS system is the same problem with $U=0$ and site energy $c$. Then $R=4t$, $a=1$, $b=0$, and

$$q^{KS}=\lambda^2[K(t+c)-K(t-c)]+O(\lambda^4).$$

The remaining density differences, on the metal sites and between the two cell sites, are also of order $\lambda^2$. Potentials of order $\lambda^2$ correct them, provided the metal and the cell polarization respond at order one, and these potentials change $q^{KS}$ only at order $\lambda^4$. The constant $c$ is different. It acts on the charge through a response that is itself of order $\lambda^2$, so it must take a finite value even as $\lambda\to0$. The condition $q^{KS}=q$ determines it. This condition contains a density, and nothing in it asks the KS levels to be removal energies.

For a semi-infinite chain, $\varepsilon=-2t_m\cos k$ and the end-site weight is $(2/\pi)\sin^2k\,dk$. With $W=2t_m$ and $d\varepsilon=W\sin k\,dk$, the sum becomes

$$K(\phi)=\int_0^W\frac{\rho(\varepsilon)\,d\varepsilon}{(\phi+\varepsilon)^2},\qquad \rho(\varepsilon)=\frac{2}{\pi W^2}\sqrt{W^2-\varepsilon^2}.$$

$K$ decreases with $\phi$ and diverges as $\phi\to0$. Hence $K(t+c)-K(t-c)$ falls steadily from $+\infty$ to $-\infty$ as $c$ runs from $-t$ to $t$, and there is one solution.

For the example, $q/\lambda^2=-0.0722$ electrons/eV² and $c=0.058$ eV. The barriers are then:

| | true (eV) | KS (eV) | true − KS (eV) |
|---|---|---|---|
| holes | 1.008 | 0.442 | 0.566 |
| electrons | 3.008 | 0.558 | 2.450 |

The errors add up to $\Delta=3.016$ eV. Replacing the semi-infinite metal by 100 sites changes $c$ by $8\times10^{-4}$ eV, and 400 sites by $5\times10^{-5}$ eV.

The perturbation argument was tested by exact diagonalization of the cell joined to four metal sites at $\lambda=0.05$ eV, followed by numerical inversion of the exact density. So short a chain has a level gap, so energies are measured from the middle of its spectrum. The cell's removal and addition energies were identified by the final states with the largest amplitude for removing or adding an electron at site 1. They were 1.005 and 3.008 eV, close to the isolated-cell barriers. The inverted KS barriers were 0.341 and 0.658 eV, and the charge condition for the same four-site metal gives 0.342 and 0.658 eV. Halving $\lambda$ reduced the summed misfit from $8.0\times10^{-4}$ to $2.0\times10^{-4}$ eV, a factor of four, as expected for corrections of order $\lambda^2$.

## Moving the Fermi level through the gap

Changing $s$ with everything else fixed moves the Fermi level through the gap:

| $s$ | $\phi_p$ | $\phi_p^{KS}$ | $\phi_n$ | $\phi_n^{KS}$ |
|---|---|---|---|---|
| 0.0 | 2.008 | 0.500 | 2.008 | 0.500 |
| 1.0 | 1.008 | 0.442 | 3.008 | 0.558 |
| 1.5 | 0.508 | 0.361 | 3.508 | 0.639 |
| 1.9 | 0.108 | 0.132 | 3.908 | 0.868 |

At $s=0$ the error is shared equally. As the valence edge approaches $E_F$, the error of the hole barrier tends to zero and that of the electron barrier tends to $\Delta$.

The limit follows from $K(\phi)\approx\rho(0)/\phi$ at small $\phi$. When $\phi_p\to0$, one term dominates on each side of the charge condition:

$$-\frac{a\rho(0)}{\phi_p}\approx-\frac{\rho(0)}{\phi_p^{KS}}\quad\Rightarrow\quad \phi_p^{KS}\approx\frac{\phi_p}{a}.$$

The absolute error vanishes, but the ratio tends to $1/a=1.430$. At $\phi_p=0.001$ eV the full condition gives 1.428. This explains why the KS hole barrier at $s=1.9$ is slightly too large, although it is too small at mid-gap. The limit requires $\phi_p$ to stay well above the contact broadening of the level, so $\lambda$ must be taken to zero first.

The sweep also shows what the KS potential is doing. Its Hartree-exchange-correlation part in the cell is $c-w$. As $s$ crosses the whole window, $c$ rises by $2t$ and $w$ by $E_g$, so this part changes by $2t-E_g=-\Delta$. Yet at any fixed $s$ inside the window, the cell charge differs from two electrons only at order $\lambda^2$. This excludes the two ends, where a level comes within the contact broadening of $E_F$ and a charge of order one can move. A large shift of potential is thus controlled by a minute charge, and a smooth function of the local density alone cannot reproduce it.

## Stronger contacts and thicker layers

At $s=0$ the KS potential can be found without perturbation theory. Take any number of cells joined in a chain to a finite metal, with an even total number of sites, half filling, and any contact hopping. Assume that the ground states with and without $U$ are non-degenerate. Replace $c_{i\sigma}$ by $(-1)^i c^\dagger_{i\sigma}$. Nearest-neighbour hopping keeps its form: the alternating sign supplies one minus, and reordering the operators supplies another. At $s=0$ the interaction and site energies combine, up to a constant, into $U(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)$, which is also unchanged. Since $n_i\to2-n_i$, a unique ground state must have $n_i=1$ on every site.

The same argument with $U=0$ shows that a zero KS potential gives this density. To see that it is the only one, let $E_s[v]$ be the non-interacting ground-state energy and consider $G[v]=E_s[v]-\sum_i v_in_i$. $E_s$ is a minimum over states of expressions linear in $v$, so $G$ is concave, and its gradient vanishes when $v$ reproduces $n$. If the density responds to every non-uniform change of $v$, the maximum is unique up to a constant, which the zero of energy in the metal fixes. The exact KS bands are then those of bare hopping, whatever the size of $U$ or $\lambda$.

Away from symmetry, a slab of two cells, joined by 0.2 eV hopping and attached to two metal sites with $s=1$ and $\lambda=0.05$ eV, was treated by the same inversion. The KS potential was constant over the slab to within $1.4\times10^{-4}$ eV. The KS barriers were 0.184 and 0.636 eV, against 0.905 and 2.905 eV for removal from and addition to the isolated slab. The split between the KS barriers depends on the size of the metal, but $\Delta=2.99$ eV is almost that of one cell.

## The general statement and its proof

Consider a contact with a semiconductor region thick enough to have bulk band edges. Assume that the exact KS potential there is the bulk KS potential plus a constant $C$. With band bending, both edges are taken at the same position. Let $E_g^{KS}$ be the bulk KS gap and $\Delta=E_g-E_g^{KS}$. Then

$$(\phi_p-\phi_p^{KS})+(\phi_n-\phi_n^{KS})=\Delta .$$

**Proof.** The constant $C$ moves both KS edges equally, so $\phi_p^{KS}+\phi_n^{KS}=E_g^{KS}$. Subtract this from $\phi_p+\phi_n=E_g$. Writing the errors as $\delta_p$ and $\delta_n$, the triangle inequality gives

$$|\Delta|\le|\delta_p|+|\delta_n|\le2\max(|\delta_p|,|\delta_n|).$$

If $\Delta\ne0$, at least one barrier is therefore wrong by $|\Delta|/2$ or more. The other may be right. If $\Delta=0$, the errors are equal and opposite, which does not by itself make them zero.

This does not contradict the fact that the ground-state density determines the external potential, and through it every excitation energy. The quasiparticle edges are functionals of the density, but they are different functionals from the KS eigenvalues.

There is one exact KS level to rely on. Far outside a finite system, with the potential set to zero at infinity, the density decays at a rate fixed by the smallest removal energy $I$. In the KS system the rate is fixed by the highest occupied level. Equal densities require that level to be $-I$. For an isolated semiconductor with no filled surface or defect states in the gap, this gives the valence edge. For the joined system the most weakly bound electrons are at the metal's Fermi level, so the same argument fixes $E_F$ and leaves $E_v$ free.

The exact density is still useful, because it gives the exact electrostatic potential. Let $\bar V$ be its average, as an electron energy, in the bulk-like region. Then

$$\phi_p=(E_F-\bar V)-(E_v-\bar V).$$

The first bracket comes from the ground state of the contact. The second is a bulk quantity, to be taken from a quasiparticle calculation of the semiconductor, and $\phi_n$ follows likewise from $E_c-\bar V$.

## The model beside a real contact

The gap of 4 eV and the hole barrier of 1 eV are in the rough regime of a metal on p-type NiO. The model is not a calculation of NiO: it has one orbital per site, no oxygen bands and no magnetic order, and its $\Delta$ of 3 eV should not be assigned to that material. In the two-cell slab, inter-cell hopping of 0.2 eV narrows the gap by 0.21 eV, and thicker slabs narrow it further. The assumption of weak coupling may also fail at an intimate contact. After a hole is created, the cell can take an electron from the metal and end in its singlet or its triplet. To lowest order in $\lambda$, the two decays together give a level width of $2.7\times10^{-3}$ eV at $\lambda=0.05$ eV (the broadening in the numerical output counts the singlet alone). The width grows as $\lambda^2$ and would reach about 1.1 eV at $\lambda=1$ eV if the formula were extended that far.

The lattice also lacks long-range Coulomb forces. With a rough fast permittivity of 5, the image attraction $e^2/(16\pi\epsilon d)$ moves each edge towards $E_F$ by 0.07 eV at $d=1$ nm. For $10^{18}$ cm$^{-3}$ ionized acceptors, a static permittivity of 12, the free-electron mass and 300 K, the depletion approximation gives a band bending of 0.92 eV over 35 nm, with a peak field $F$ of 0.53 MV/cm. Image attraction and field together lower the barrier by $e\sqrt{eF/(4\pi\epsilon)}=0.12$ eV with the fast permittivity of 5 (0.08 eV with the static value of 12), to about 0.9 eV. Tunnelling at the bulk band edge is negligible at this doping: its exponent is the bending divided by 0.0054 eV, about 170. Thermally excited holes near the top of the barrier tunnel much more easily, and their contribution to the current is not estimated here. Full ionization and the free-electron mass are assumed inputs, not properties of NiO, and the tunnelling exponent grows as the square root of the mass. This lowering of the barrier matters for a device current, but it is far smaller than the model's $\Delta$. The remaining values are in the numerical output.

## Computed results

```
Inputs: t=0.5, U=4.6, t_m=2.0, s=1.0, lambda=0.05 eV
R = 5.0160 eV; pole weights a = 0.6994, b = 0.3006
Cell energies E(1), E(2), E(3) = -1.8000, -2.8080, 0.2000 eV
Quasiparticle gap = 4.0160 eV; KS gap = 1.0000 eV
Delta = 3.0160 eV
MAIN RESULT, semi-infinite metal, weak contact:
 true charge / lambda^2 = -0.07222 electrons/eV^2
 KS constant c = 0.0576 eV
 hole barrier: true 1.0080, KS 0.4424, true-KS 0.5656 eV
 electron barrier: true 3.0080, KS 0.5576, true-KS 2.4504 eV
 change of c, 100-site metal = 7.92e-04 eV
 change of c, 400-site metal = 5.14e-05 eV
FERMI LEVEL SWEEP (eV): s, true p, KS p, true n, KS n
 0.00  2.0080  0.5000  2.0080  0.5000
 0.50  1.5080  0.4769  2.5080  0.5231
 1.00  1.0080  0.4424  3.0080  0.5576
 1.50  0.5080  0.3607  3.5080  0.6393
 1.90  0.1080  0.1323  3.9080  0.8677
 1.99  0.0180  0.0251  3.9980  0.9749
At true p = 0.001 eV: KS p / true p = 1.4279; 1/a = 1.4299
Hxc potential change across the gap = -3.0168 eV
EXACT DIAGONALIZATION, one cell + 4 metal sites:
 cell charge gain: exact -1.15466e-04, second order -1.15463e-04 electrons
 removal, addition poles = 1.0053, 3.0079 eV
 their weights = 0.3456, 0.3482
 KS p, n by inversion = 0.3414, 0.6578 eV
 KS p, n by charge rule = 0.3418, 0.6582 eV
 summed misfit at lambda, lambda/2 = 7.96e-04, 1.99e-04 eV
 Delta from poles and inversion = 3.0140 eV
TWO-CELL SLAB + 2 metal sites, inter-cell hopping 0.2 eV:
 true p, n (isolated slab) = 0.9050, 2.9050 eV
 KS p, n by inversion = 0.1841, 0.6355 eV
 Delta = 2.9904 eV; KS potential spread = 1.39e-04 eV
 gap change from inter-cell hopping = -0.2059 eV
NEGLECTED EFFECTS, rough NiO-like inputs:
 permittivity static 12.0, fast 5.0; mass 1.0 m_e; T 300.0 K
 acceptors 1.0e+18 cm^-3, all ionized
 contact broadening (full width) = 8.46e-04 eV
 image shift of each edge at 1.0 nm = 0.0720 eV
 bulk E_F - E_v = 0.0833 eV; bending = 0.9247 eV
 depletion width = 35.02 nm; peak field = 0.528 MV/cm
 image-force lowering = 0.1233 eV
 tunnelling energy E00 = 0.00536 eV; kT = 0.02585 eV
```
